# Cutoff dependence of the second-order delta-potential shift in hydrogenic nS states: verification in Python

```python
# Second-order energy of a smeared contact potential V = g*rho_a(r) in hydrogenic nS states.
# Atomic units, H0 = -Lap/2 - Z/r, rho_a = rho(r/a)/a^3 spherical and normalised,
# with <1/x_>> and <x(1+|ln x|)> finite for x = r/a drawn from rho.  The model is non-relativistic:
# for a near or below the reduced Compton wavelength (0.0073 bohr) its energies are not physical shifts.
# Define B by E2 = -g^2 |psi_n(0)|^2 B/(2 pi), |psi_n(0)|^2 = Z^3/(pi n^3).  Result under test:
#   B = A/a - 2 Z ln(2 Z a) + Z (C + Delta_n) + O(Z^2 a ln Za)
#   A = <1/x_>>, C = 3 - 2 gamma - 2<ln x_>> - 2<x_</x_>>  (two radii drawn from rho),
#   Delta_n = 2/n - 2 + 2 ln n - 2 H_{n-1}.  Momentum cutoff K (1s, Z=1): B = 2K/pi + 2 ln K + 2.
# Shell: 1/gR = 1/g + [1/a - 2Z ln 2Za + Z(3-2gamma)]/(2 pi); for a->0 at fixed gR the levels
#   E = -Z^2/(2 nu^2) obey 2 pi/(Z gR) = 2 + 2 gamma + 1/nu - 2 ln nu + 2 digamma(1-nu).
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.special import gammainc, exp1, erf
from scipy.constants import physical_constants

mp.mp.dps = 50
pi, gam = math.pi, float(mp.euler)
EV = physical_constants['Hartree energy in eV'][0]
A = {'shell': 1.0, 'ball': 1.2, 'gauss': math.sqrt(2/pi)}
C = {'shell': 1-2*gam, 'ball': 11/6-2*gam,
     'gauss': 1-gam+2*math.log(2)-(4*float(mp.catalan)+2)/pi}
Delta = lambda n: 2/n-2+2*math.log(n)-2*sum(1/j for j in range(1, n))
B_asym = lambda sh, Z, n, a: A[sh]/a-2*Z*math.log(2*Z*a)+Z*(C[sh]+Delta(n))
tol = lambda Z, a: 30*Z*Z*a*abs(math.log(Z*a))   # size of the neglected term

# reduced 1s Green's function with one point at the nucleus
r, Zs = sp.symbols('r Z', positive=True)
Gp = Zs*sp.exp(-Zs*r)/(2*sp.pi)*(-1/(Zs*r)+2*sp.log(2*Zs*r)+2*sp.EulerGamma-5+2*Zs*r)
lhs = -Zs**2/2*Gp+sp.diff(r*Gp, r, 2)/(2*r)+Zs/r*Gp
assert sp.simplify(lhs+Zs**3/sp.pi*sp.exp(-Zs*r)) == 0
Gp_num = sp.lambdify((r, Zs), Gp, 'mpmath')
with mp.workdps(20):
    assert abs(mp.quad(lambda x: x*x*mp.exp(-2*x)*Gp_num(x, 2), [0, 1, 5, 40])) < 1e-12

def G_full(nu, Z, x):
    return -mp.gamma(1-nu)*mp.whitw(nu, mp.mpf(1)/2, 2*Z*x/nu)/(2*mp.pi*x)
def G_reduced(n, Z, x):   # pole removed numerically
    nu = n+mp.mpf('1e-15')
    dE = mp.mpf(Z*Z)/2*(mp.mpf(1)/n**2-1/nu**2)
    return G_full(nu, Z, x)-Z**3/(mp.pi*n**3)*mp.exp(-Z*x/n)*mp.hyp1f1(1-n, 2, 2*Z*x/n)/dE
with mp.workdps(25):
    nu0, x0 = mp.mpf('1.37'), mp.mpf('0.8')
    u = lambda x: x*G_full(nu0, 2, x)
    assert abs(mp.diff(u, x0, 2)/2+(2/x0-2/nu0**2)*u(x0)) < 1e-12
    assert abs(2*mp.pi*u(mp.mpf('1e-9'))+1) < 1e-6
for x in (mp.mpf('0.1'), mp.mpf(1)):
    assert abs(G_reduced(1, 2, x)-Gp_num(x, 2)) < 1e-11
x = mp.mpf('1e-8')
for Z, n in ((1, 1), (1, 2), (2, 3)):
    const = (-2*mp.pi*G_reduced(n, Z, x)-1/x+2*Z*mp.log(2*Z*x))/Z
    assert abs(const-(4-2*gam+Delta(n))) < tol(Z, 1e-8)
C_one = float(-2*mp.pi*mp.exp(-x)*G_reduced(1, 1, x)-1/x+2*mp.log(2*x))
assert abs(C_one-(3-2*gam)) < tol(1, 1e-8)

# exact 1s quadrature (Z=1): B = int e^{2r} (pi Q - pi e1 P)^2 / r^2 dr
gx, gw = np.polynomial.legendre.leggauss(120)
gx, gw = (gx+1)/2, gw/2
weight = {'ball': (lambda s: 3*s*s, 1.0),
          'gauss': (lambda s: 4*s*s*np.exp(-s*s)/math.sqrt(pi), 7.0)}
def B_quad(sh, a):
    dM, xm = weight[sh]
    xs, ws = gx*xm, gw*xm
    s = xs[:, None]*gx[None, :]
    Q = xs*np.sum(gw*dM(s)*np.exp(-2*a*s), axis=1)
    e = np.sum(ws*dM(xs)*np.exp(-2*a*xs))
    D = Q-e*gammainc(3, 2*a*xs)
    R = a*xm
    outer = math.exp(-2*R)*(1/R+7+6*R+2*R*R)+2*exp1(2*R)
    return np.sum(ws*np.exp(2*a*xs)*D*D/xs**2)/a+e*e*outer, e/pi
for sh in weight:
    for a in (1e-4, 1e-6):
        assert abs(B_quad(sh, a)[0]-B_asym(sh, 1, 1, a)) < tol(1, a)

# shape moments by quadrature against the closed forms
cum = {'ball': (lambda s: s**3, lambda s: 0.75*s**4),
       'gauss': (lambda s: erf(s)-2*s*math.exp(-s*s)/math.sqrt(pi),
                 lambda s: 2*(1-(1+s*s)*math.exp(-s*s))/math.sqrt(pi))}
moments = {}
for sh in cum:
    (M, M1), (dM, xm) = cum[sh], weight[sh]
    Am = quad(lambda s: 2*M(s)*dM(s)/s, 0, xm)[0]
    Lm = quad(lambda s: 2*M(s)*dM(s)*math.log(s), 0, xm)[0]
    Rm = quad(lambda s: 2*M1(s)*dM(s)/s, 0, xm)[0]
    moments[sh] = (Lm, Rm)
    assert abs(Am-A[sh]) < 1e-7 and abs(3-2*gam-2*Lm-2*Rm-C[sh]) < 1e-7

# explicit sum over states in a B-spline basis, Gaussian smearing
a_g, deg = 0.1, 7
br = 0.05*np.expm1(np.linspace(0, math.log(801), 61))
kn = np.r_[[0]*deg, br, [br[-1]]*deg]
spl = BSpline(kn, np.eye(len(kn)-deg-1), deg)
qx, qw = np.polynomial.legendre.leggauss(14)
rr = (br[:-1, None]+np.diff(br)[:, None]*(qx+1)/2).ravel()
ww = (np.diff(br)[:, None]*qw/2).ravel()
Bv, Bd = spl(rr)[:, 1:-1], spl.derivative()(rr)[:, 1:-1]
mat = lambda F, f: F.T@(F*(ww*f)[:, None])
En, Cf = eigh(0.5*mat(Bd, 1.0)-mat(Bv, 1/rr), mat(Bv, 1.0))
V0 = Cf.T@mat(Bv, np.exp(-(rr/a_g)**2)/(pi**1.5*a_g**3))@Cf[:, 0]
B_spline = 2*pi**2*np.sum(V0[1:]**2/(En[1:]-En[0]))
assert abs(En[0]+0.5) < 1e-7 and abs(B_spline/B_quad('gauss', a_g)[0]-1) < 1e-6

# exact levels for ball and shell by matching Coulomb solutions at r = a
def secant(f, x0):
    x0 = mp.mpf(x0); x1 = x0*mp.mpf('1.001'); f0, f1 = f(x0), f(x1)
    for _ in range(40):
        x0, f0, x1 = x1, f1, x1-f1*(x1-x0)/(f1-f0)
        if abs(x1-x0) < 1e-25*abs(x1):
            return x1
        f1 = f(x1)
    raise RuntimeError('no convergence')
def level(sh, Z, n, a, g, guess):   # returns nu - n
    a, g = mp.mpf(a), mp.mpf(g)
    def f(d):
        nu = n+d; kap = Z/nu; z = 2*kap*a
        Lo = 1/a-kap-2*kap*(1-nu)*mp.hyperu(2-nu, 3, z)/mp.hyperu(1-nu, 2, z)
        k = mp.sqrt(kap**2+3*g/(2*mp.pi*a**3)) if sh == 'ball' else kap
        Li = mp.re(1/a-k+(k-Z)*mp.hyp1f1(2-Z/k, 3, 2*k*a)/mp.hyp1f1(1-Z/k, 2, 2*k*a))
        if sh == 'shell':
            Li += g/(2*mp.pi*a*a)
        return 1/Lo-1/Li
    return secant(f, guess)
shift = lambda Z, n, d: mp.mpf(Z*Z)/2*(mp.mpf(1)/n**2-1/(n+d)**2)
def B_exact(sh, Z, n, a):   # second difference of the eigenvalue in g
    h = mp.mpf(a)*mp.mpf('1e-8')
    tot = sum(shift(Z, n, level(sh, Z, n, a, s*h, s*h*Z/mp.pi)) for s in (1, -1))
    return float(-tot/(2*h*h)*2*mp.pi**2*n**3/Z**3)
assert abs(B_exact('ball', 1, 1, 0.1)/B_quad('ball', 0.1)[0]-1) < 1e-9
a0, extracted = 1e-6, {}
for sh in ('shell', 'ball'):
    for Z, n in ((1, 1), (1, 2), (2, 1), (2, 3)):
        b = B_exact(sh, Z, n, a0)
        assert abs(b-B_asym(sh, Z, n, a0)) < tol(Z, a0)
        extracted[sh, Z, n] = (b-A[sh]/a0+2*Z*math.log(2*Z*a0))/Z
extracted['gauss', 1, 1] = B_quad('gauss', a0)[0]-A['gauss']/a0+2*math.log(2*a0)

# point delta, bound plus continuum states with momentum cutoff K (Z=1)
S = lambda k: (2*pi/k)/(-math.expm1(-2*pi/k))
with mp.workdps(20):
    for k in (0.7, 5.0):
        assert abs((mp.coulombf(0, -1/k, 1e-9)/1e-9)**2/S(k)-1) < 1e-7
def B_cut(n, K):
    m = np.arange(1, 200001, dtype=float); m = m[m != n]
    ed = np.r_[0, np.geomspace(0.1, K, 21)]
    cont = sum(quad(lambda k: 2/pi*k*k*S(k)/(k*k+1/n**2), lo, hi, epsrel=1e-11)[0]
               for lo, hi in zip(ed[:-1], ed[1:]))
    return 4*n*n*np.sum(1/(m*(m*m-n*n))), cont
K = 1e4
(b1, c1), (b2, c2) = B_cut(1, K), B_cut(2, K)
cK = b1+c1-2*K/pi-2*math.log(K)
assert abs(b1-1) < 1e-8 and abs(cK-2) < 3/K and abs(b2+c2-b1-c1-Delta(2)) < 3/K

print('atomic units; Z = 1; energies in hartree (Eh), lengths in bohr')
print(f'gamma = {gam:.6f}; Catalan = {float(mp.catalan):.6f}; 1 Eh = {EV:.6f} eV')
for sh in A:
    print(f'{sh}: A = {A[sh]:.6f}, C = {C[sh]:.6f}, C extracted at a=1e-6 = {extracted[sh, 1, 1]:.4f}')
for sh in moments:
    print(f'{sh}: <ln x_>> = {moments[sh][0]:.6f}, <x_</x_>> = {moments[sh][1]:.6f}')
print(f'one delta smeared on a shell: C extracted at small a = {C_one:.6f}')
print(f'Gaussian a=0.1: B state sum = {B_spline:.6f}, quadrature = {B_quad("gauss", a_g)[0]:.6f} 1/bohr')
print(f'cutoff K=1e4 1/bohr, 1s: bound = {b1:.6f}, continuum = {c1:.4f}, constant = {cK:.4f} 1/bohr')
print(f'2s: bound = {b2:.6f}, continuum = {c2:.4f}; B(2s)-B(1s) = {b2+c2-b1-c1:.4f} 1/bohr')
print(f'Delta_2 = {Delta(2):.6f}, Delta_3 = {Delta(3):.6f}')
for sh in ('shell', 'ball'):
    print(f'{sh}: extracted Delta_2 (Z=1) = {extracted[sh, 1, 2]-extracted[sh, 1, 1]:.4f}, '
          f'Delta_3 (Z=2) = {extracted[sh, 2, 3]-extracted[sh, 2, 1]:.4f}')

g = 0.01
pre = -g*g/(2*pi*pi)
print(f'example: g = {g} Eh bohr^3; point E1 = {g/pi:.6e} Eh = {g/pi*EV*1e3:.4f} meV')
print(f'prefactor -g^2/(2 pi^2) = {pre:.6e} Eh bohr')
for a in (0.1, 0.01, 0.001):
    bq, e1 = B_quad('ball', a)
    par = g*A['ball']/(2*pi*a)
    ex = float(shift(1, 1, level('ball', 1, 1, a, g, g/pi/(1+par))))
    if par < 0.5:
        assert abs(ex-g*e1-pre*bq) < 3*par**2*g/pi
    else:
        assert g*e1+pre*bq < 0 < ex
    print(f'ball a = {a}: gA/(2 pi a) = {par:.4f}, E1 = {g*e1:.5e} Eh')
    print(f'  E2 linear {pre*A["ball"]/a:.5e}, log {-2*pre*math.log(2*a):.5e}, const {pre*C["ball"]:.5e} Eh')
    print(f'  E2 asymptotic {pre*B_asym("ball", 1, 1, a):.5e}, exact {pre*bq:.5e} Eh = {pre*bq*EV*1e3:.4f} meV')
    print(f'  E1+E2 = {g*e1+pre*bq:.5e} Eh, exact shift = {ex:.5e} Eh')

run = lambda a: (1/mp.mpf(a)-2*mp.log(2*mp.mpf(a))+3-2*mp.euler)/(2*mp.pi)
for a in (1e-3, 1e-5, 1e-7):
    gR = 1/(1/mp.mpf(g)+run(a))
    ex = shift(1, 1, level('shell', 1, 1, a, g, gR/mp.pi))
    assert abs(ex/(gR/mp.pi)-1) < 5*a
    print(f'shell fixed g, a = {a:.0e}: shift = {float(ex):.5e} Eh, shift/(2a) = {float(ex/(2*a)):.5f}, '
          f'E2 = {pre*B_asym("shell", 1, 1, a):.4e} Eh')
assert abs(ex/(2*a)-1) < 1e-3

gR = mp.mpf('0.01')
bare = 1/(1/gR-run(a0))
def zero_range(n, guess):
    return secant(lambda d: d*(2*mp.pi/gR-2-2*mp.euler-1/(n+d)+2*mp.log(n+d)
                               - 2*mp.digamma(1-n-d)), guess)
print(f'shell fixed gR = {float(gR)} Eh bohr^3, a = 1e-6: bare g = {float(bare):.6e} Eh bohr^3')
dE = {}
for n in (1, 2):
    dE[n] = shift(1, n, zero_range(n, gR/mp.pi))
    ex = shift(1, n, level('shell', 1, n, a0, bare, gR/mp.pi))
    assert abs(ex/dE[n]-1) < 2e-5   # finite-a correction is of order a
    print(f'  {n}s shift: shell {float(ex):.7e}, zero range {float(dE[n]):.7e} Eh')
nz, ns = zero_range(0, gR/(2*mp.pi)), level('shell', 1, 0, a0, bare, gR/(2*mp.pi))
assert abs(ns/nz-1) < 5e-3          # correction of order a/nu
print(f'  deep level: nu shell {float(ns):.6f}, zero range {float(nz):.6f}, E = {float(-1/(2*nz**2)):.4e} Eh')
univ, pred = float(8*dE[2]-dE[1]), pre*Delta(2)
assert abs(univ/pred-1) < 0.01      # third order is relatively of size gR/pi
print(f'  8 dE(2s) - dE(1s) = {univ:.5e} Eh = {univ*EV*1e6:.2f} micro-eV')
print(f'  second-order value = {pred:.5e} Eh = {pred*EV*1e6:.2f} micro-eV')
print('every check passed')
```

Running it gives:

```
atomic units; Z = 1; energies in hartree (Eh), lengths in bohr
gamma = 0.577216; Catalan = 0.915966; 1 Eh = 27.211386 eV
shell: A = 1.000000, C = -0.154431, C extracted at a=1e-6 = -0.1545
ball: A = 1.200000, C = 0.678902, C extracted at a=1e-6 = 0.6788
gauss: A = 0.797885, C = 0.006215, C extracted at a=1e-6 = 0.0061
ball: <ln x_>> = -0.166667, <x_</x_>> = 0.750000
gauss: <ln x_>> = 0.283057, <x_</x_>> = 0.636620
one delta smeared on a shell: C extracted at small a = 1.845568
Gaussian a=0.1: B state sum = 9.396467, quadrature = 9.396467 1/bohr
cutoff K=1e4 1/bohr, 1s: bound = 1.000000, continuum = 6385.6183, constant = 1.9999 1/bohr
2s: bound = -3.500000, continuum = 6388.5045; B(2s)-B(1s) = -1.6138 1/bohr
Delta_2 = -1.613706, Delta_3 = -2.136109
shell: extracted Delta_2 (Z=1) = -1.6137, Delta_3 (Z=2) = -2.1361
ball: extracted Delta_2 (Z=1) = -1.6137, Delta_3 (Z=2) = -2.1361
example: g = 0.01 Eh bohr^3; point E1 = 3.183099e-03 Eh = 86.6165 meV
prefactor -g^2/(2 pi^2) = -5.066059e-06 Eh bohr
ball a = 0.1: gA/(2 pi a) = 0.0191, E1 = 2.74180e-03 Eh
  E2 linear -6.07927e-05, log -1.63070e-05, const -3.43936e-06 Eh
  E2 asymptotic -8.05391e-05, exact -7.27263e-05 Eh = -1.9790 meV
  E1+E2 = 2.66907e-03 Eh, exact shift = 2.67090e-03 Eh
ball a = 0.01: gA/(2 pi a) = 0.1910, E1 = 3.13573e-03 Eh
  E2 linear -6.07927e-04, log -3.96371e-05, const -3.43936e-06 Eh
  E2 asymptotic -6.51004e-04, exact -6.49397e-04 Eh = -17.6710 meV
  E1+E2 = 2.48634e-03 Eh, exact shift = 2.59861e-03 Eh
ball a = 0.001: gA/(2 pi a) = 1.9099, E1 = 3.17833e-03 Eh
  E2 linear -6.07927e-03, log -6.29671e-05, const -3.43936e-06 Eh
  E2 asymptotic -6.14568e-03, exact -6.14544e-03 Eh = -167.2261 meV
  E1+E2 = -2.96712e-03 Eh, exact shift = 1.09688e-03 Eh
shell fixed g, a = 1e-03: shift = 1.21517e-03 Eh, shift/(2a) = 0.60759, E2 = -5.1282e-03 Eh
shell fixed g, a = 1e-05: shift = 1.98701e-05 Eh, shift/(2a) = 0.99350, E2 = -5.0671e-01 Eh
shell fixed g, a = 1e-07: shift = 1.99987e-07 Eh, shift/(2a) = 0.99993, E2 = -5.0661e+01 Eh
shell fixed gR = 0.01 Eh bohr^3, a = 1e-6: bare g = -6.286959e-06 Eh bohr^3
  1s shift: shell 3.1829828e-03, zero range 3.1829888e-03 Eh
  2s shift: shell 3.9889755e-04, zero range 3.9889831e-04 Eh
  deep level: nu shell 0.001629, zero range 0.001630, E = -1.8818e+05 Eh
  8 dE(2s) - dE(1s) = 8.19764e-06 Eh = 223.07 micro-eV
  second-order value = 8.17513e-06 Eh = 222.46 micro-eV
every check passed
```
